# Linewidth of inelastic tunnelling spectroscopy

## Problem and premises

An electron tunnelling between a metal tip and a metal sample can excite a vibration of energy $\hbar\Omega$. Find, by two methods, the shape and width of the resulting peak in $d^2I/dV^2$ at temperature $T$, and the broadening added when the peak is recorded as the second harmonic of a modulated current. Evaluate the widths for a model of the C–H stretch of acetylene on Cu(100) at 8 K, with an assumed vibrational quantum of 360 meV.

**Conventions.** The elementary charge is $e>0$ and $k$ is Boltzmann's constant. The bias $V$ is that of the sample relative to the tip, so the Fermi level of the tip lies $eV$ above that of the sample. The current is positive when electrons pass from tip to sample. "Width" means full width at half maximum. The modulation amplitude $V_0$ is a peak value, and the root-mean-square value is $V_0/\sqrt2$.

**Premises.**

- **P1.** Tunnelling is treated by the golden rule. Both electrodes are normal metals with Fermi distributions at the same temperature $T$.
- **P2.** The densities of states and the tunnelling matrix elements are independent of energy and bias, and energy integrals extend over the whole real axis.
- **P3.** The mode has one sharp energy $\hbar\Omega$ and is in its ground state before each tunnelling event. Its excitation adds a channel and leaves the elastic channel unchanged.
- **P4.** The applied bias is $V+V_0\cos\theta$ with $\theta=\omega t$. The current at each instant is the static current at that instant's bias. The signal $I_2$ is the coefficient of $\cos2\theta$ in the current.

**Common starting point.** Measure electron energies in units of $kT$ from the Fermi level of their own electrode: $z$ in the tip and $z'$ in the sample. The occupation is $f(z)=1/(e^z+1)$. Define

$$x=\frac{eV-\hbar\Omega}{kT},\qquad a=\frac{eV_0}{kT}.$$

An electron that leaves the tip and excites the mode arrives with $z'=z+x$. The golden rule sums over occupied initial and empty final states, and gives the inelastic current

$$I_+(V)=\frac{gkT}{e}\,\Phi(x),\qquad \Phi(x)=\iint f(z)\,[1-f(z')]\,\delta(x+z-z')\,dz\,dz'. \tag{1}$$

The constant $g$ is a conductance that collects the matrix element and the densities of states.

For any shift $b$,

$$\int_{-\infty}^{\infty}[f(z)-f(z+b)]\,dz=b, \tag{2}$$

because the integral vanishes at $b=0$ and its derivative with respect to $b$ is $f(-\infty)-f(\infty)=1$. The net elastic current is proportional to this integral with $b=eV/kT$. It therefore has the form $GV$ with constant $G$, and contributes neither a second derivative nor a second harmonic.

With inelastic tunnelling in both directions, the total current is

$$I(V)=GV+I_+(V)-I_+(-V).$$

Its second derivative is odd in $V$, so a peak at positive bias is accompanied by a dip at negative bias. Both derivations treat the term $I_+(V)$. The mirror term is bounded in the numerical section.

## Derivation A: energy integral and integration by parts

### A1. The inelastic current

The delta function in (1) removes the integral over $z'$. Writing the Fermi functions over a common denominator shows that

$$f(z)\,[1-f(z+x)]=\frac{f(z)-f(z+x)}{1-e^{-x}}.$$

The denominator on the right is independent of $z$, so (2) gives

$$\Phi(x)=\frac{x}{1-e^{-x}}=u+u\coth u,\qquad u=\frac x2. \tag{3}$$

The slope $\Phi'$ tends to 0 as $x\to-\infty$ and to 1 as $x\to+\infty$. The conductance $dI_+/dV=g\,\Phi'(x)$ thus rises by a step of height $g$ around $eV=\hbar\Omega$.

### A2. The thermal line

Differentiating with respect to $u$,

$$\frac{d}{du}(u\coth u)=\coth u-\frac{u}{\sinh^2u},\qquad \frac{d^2}{du^2}(u\coth u)=\frac{2\,(u\coth u-1)}{\sinh^2u}.$$

Since $d/dx=\tfrac12\,d/du$ and $dx/dV=e/kT$,

$$\frac{d^2I_+}{dV^2}=\frac{ge}{kT}\,K(x),\qquad K(x)=\Phi''(x)=\frac{(x/2)\coth(x/2)-1}{2\sinh^2(x/2)}. \tag{4}$$

The function $K$ is even. It has unit area, because $\Phi'$ rises from 0 to 1. The expansion $u\coth u=1+u^2/3+\dots$ gives the central value $K(0)=1/6$.

One further differentiation gives

$$K'(x)=-\frac{x\,(2+\cosh x)-3\sinh x}{8\sinh^4(x/2)}.$$

The numerator has the power series $\sum_{n\ge2}(2n-2)\,x^{2n+1}/(2n+1)!$, whose coefficients are positive. Hence $K$ falls strictly for $x>0$, and the half-height condition $K(x)=1/12$ has one positive root. In terms of $u$ the condition reads

$$6\,(u\coth u-1)=\sinh^2u.$$

Its numerical solution is $x_{1/2}=2u=$ 2.720. The half-height points lie at $\pm x_{1/2}$, so the thermal width is

**$W_T=2x_{1/2}\,kT/e=$ 5.44 $kT/e$.**

### A3. The second harmonic

Let $I(V)$ be any characteristic with a continuous second derivative. By P4 the modulated current is even and periodic in $\theta$, and its second Fourier coefficient is

$$I_2=\frac2\pi\int_0^\pi I(V+V_0\cos\theta)\cos2\theta\,d\theta. \tag{5}$$

Integrate by parts, using $\cos2\theta=d(\sin\theta\cos\theta)/d\theta$. The boundary term vanishes at $0$ and $\pi$, and the derivative of the current with respect to $\theta$ is $-V_0\sin\theta\,I'$. Therefore

$$I_2=\frac{2V_0}{\pi}\int_0^\pi I'(V+V_0\cos\theta)\,\sin^2\theta\cos\theta\,d\theta.$$

Integrate by parts again, using $\sin^2\theta\cos\theta=d(\tfrac13\sin^3\theta)/d\theta$. The boundary term vanishes once more:

$$I_2=\frac{2V_0^2}{3\pi}\int_0^\pi I''(V+V_0\cos\theta)\,\sin^4\theta\,d\theta.$$

Substitute the voltage excursion $v=V_0\cos\theta$. Then $\sin^4\theta\,|d\theta|=(V_0^2-v^2)^{3/2}\,|dv|/V_0^4$, and

$$I_2=\frac{V_0^2}{4}\int_{-V_0}^{V_0}I''(V+v)\,M(v)\,dv,\qquad M(v)=\frac{8}{3\pi V_0^4}\,(V_0^2-v^2)^{3/2}. \tag{6}$$

The kernel $M$ is zero for $|v|>V_0$. It has unit area, because $\int_0^\pi\sin^4\theta\,d\theta=3\pi/8$. The signal is thus $V_0^2/4$ times a weighted average of $I''$ over the range swept by the modulation.

### A4. The modulation width and the recorded line

The kernel falls to half its central value where $(1-v^2/V_0^2)^{3/2}=1/2$, that is at $v=\pm V_0\sqrt{1-2^{-2/3}}$. Its width is

**$W_M=2\sqrt{1-2^{-2/3}}\;V_0=$ 1.22 $V_0$.**

This equals 1.72 times the root-mean-square modulation voltage.

Inserting (4) into (6) gives the recorded line,

$$I_2=\frac{geV_0^2}{4kT}\,S(x),\qquad S(x)=\frac{8}{3\pi}\int_0^\pi K(x+a\cos\theta)\,\sin^4\theta\,d\theta. \tag{7}$$

As $a\to0$, $S$ tends to $K$ and the width tends to $W_T$. As $T\to0$ at fixed $V_0$, the unit-area function $(e/kT)\,K(x)$ tends to $\delta(V-\hbar\Omega/e)$. The signal then becomes $\tfrac14gV_0^2\,M(V-\hbar\Omega/e)$, of width $W_M$.

## Derivation B: time correlation functions and Fourier transforms

This route starts again from (1) and uses no result of Derivation A.

### B1. The rate as a time integral

Let $s$ be time in units of $\hbar/kT$. Since $e^{\eta\xi}\delta(\xi)=\delta(\xi)$, the Fourier representation of the delta function may be taken along a line $C$ parallel to the real axis:

$$\delta(\xi)=\frac1{2\pi}\int_Ce^{i\xi s}\,ds,\qquad s=\sigma-i\eta,\quad-\infty<\sigma<\infty.$$

With $\xi=x+z-z'$, the double integral in (1) separates into one correlation function for each electrode. For the occupied states of the tip, the substitution $w=e^z$ gives Euler's beta integral:

$$P(s)=\int_{-\infty}^{\infty}f(z)\,e^{izs}\,dz=\int_0^\infty\frac{w^{is-1}}{1+w}\,dw=\frac{\pi}{\sin(i\pi s)}=\frac{\pi}{i\sinh\pi s}.$$

The integral converges for $0<\eta<1$, which fixes the allowed position of $C$. The empty states of the sample contribute $\int[1-f(z')]\,e^{-iz's}\,dz'$. This is again $P(s)$, because $1-f(z')=f(-z')$. Hence

$$\Phi(x)=\frac1{2\pi}\int_CP(s)^2\,e^{ixs}\,ds=-\frac1{2\pi}\int_C\frac{\pi^2}{\sinh^2\pi s}\,e^{ixs}\,ds. \tag{8}$$

The bias now appears in the exponential factor alone.

### B2. The thermal line

The integrand of (8) decays exponentially along $C$, so it may be differentiated under the integral sign. Two derivatives with respect to $x$ supply a factor $-s^2$, which cancels the double pole at $s=0$. The contour can then be moved onto the real axis:

$$K(x)=\Phi''(x)=\frac1{2\pi}\int_{-\infty}^{\infty}\hat K(s)\,e^{ixs}\,ds,\qquad\hat K(s)=\left(\frac{\pi s}{\sinh\pi s}\right)^2. \tag{9}$$

The area of $K$ is $\hat K(0)=1$. Each factor $\pi s/\sinh\pi s=isP(s)$ is the transform of $-f'(z)=1/[4\cosh^2(z/2)]$. Thus $K$ is the convolution of two such functions, one for each Fermi edge. By Wintner's theorem, the convolution of two symmetric single-peaked distributions is symmetric and single-peaked, so $K$ has its maximum at $x=0$.

The expansion $1/\sinh^2p=4\sum_{n\ge1}n\,e^{-2np}$ for $p>0$ gives the height:

$$K(0)=\frac1{\pi^2}\int_0^\infty\frac{p^2\,dp}{\sinh^2p}=\frac1{\pi^2}\sum_{n\ge1}\frac1{n^2}=\frac16.$$

For $x>0$, close the contour of (9) by a rectangle in the upper half-plane with its top at $\operatorname{Im}s=N+\tfrac12$, where $N$ is an integer. The vertical sides vanish as they recede, and the factor $e^{-x(N+1/2)}$ removes the top as $N\to\infty$.

The enclosed poles are double poles at $s=in$ with $n=1,2,\dots$ Near each of them $\pi^2/\sinh^2\pi s=(s-in)^{-2}$ plus a regular part. The residue is therefore

$$\frac{d}{ds}\left(s^2e^{ixs}\right)\Big|_{s=in}=i\,(2n-n^2x)\,e^{-nx}.$$

Multiplying the sum of residues by $2\pi i/2\pi$ gives

$$K(x)=\sum_{n\ge1}n\,(nx-2)\,e^{-nx},\qquad x>0. \tag{10}$$

Setting this series equal to $1/12$ and solving numerically gives $x_{1/2}=$ 2.720, so that

**$W_T=$ 5.44 $kT/e$.**

The series can also be summed. With $r=e^{-x}$, the sums $\sum nr^n=r/(1-r)^2$ and $\sum n^2r^n=r(1+r)/(1-r)^3$ give

$$K(x)=\frac{e^x\,[(x-2)\,e^x+x+2]}{(e^x-1)^3}.$$

This is (4) written in exponentials, so the two routes agree on the whole thermal line shape.

### B3. Modulation as a filter

By P4, modulation replaces $x$ by $x+a\cos\theta$ in (8), which multiplies the integrand by $e^{ias\cos\theta}$. The Jacobi–Anger expansion in Bessel functions,

$$e^{iq\cos\theta}=J_0(q)+2\sum_{n\ge1}i^nJ_n(q)\cos n\theta,$$

holds for complex $q$. Its coefficient of $\cos2\theta$ is $-2J_2(q)$. Therefore

$$I_2=\frac{gkT}{e}\,\frac1{2\pi}\int_C\frac{2\pi^2J_2(as)}{\sinh^2\pi s}\,e^{ixs}\,ds.$$

Define

$$m(q)=\frac{8J_2(q)}{q^2}=1-\frac{q^2}{12}+\dots$$

Then $2J_2(as)=\tfrac14a^2s^2\,m(as)$. The pole at the origin cancels again, and the contour moves onto the real axis:

$$I_2=\frac{geV_0^2}{4kT}\,S(x),\qquad S(x)=\frac1{2\pi}\int_{-\infty}^{\infty}\hat K(s)\,m(as)\,e^{ixs}\,ds. \tag{11}$$

Temperature and modulation thus enter as two separate factors in the transform of the line.

### B4. The kernel from Bessel's equation

Write $m(q)=\int\mu(y)\,e^{iqy}\,dy$. Inserting this in (11) and using (9) gives

$$S(x)=\int\mu(y)\,K(x+ay)\,dy.$$

So $\mu$ is the modulation kernel in the variable $y=v/V_0$. The envelope of $m$ falls as $|q|^{-5/2}$, so both $m$ and $qm$ are integrable. It follows that $\mu$ has a continuous derivative and, by the Riemann–Lebesgue lemma, tends to zero at infinity.

Substituting $J_2=q^2m/8$ in Bessel's equation $q^2J_2''+qJ_2'+(q^2-4)J_2=0$ gives

$$q\,(m''+m)+5m'=0.$$

In the sense of distributions, $m'$ is the transform of $iy\mu$, and $m''+m$ is the transform of $(1-y^2)\mu$. Multiplication by $q$ corresponds to $i\,d/dy$. The equation becomes $[(1-y^2)\mu]'+5y\mu=0$, or

$$(1-y^2)\,\mu'+3y\,\mu=0.$$

On each of the intervals $y<-1$, $|y|<1$ and $y>1$, the solution is a constant times $|1-y^2|^{3/2}$. The two outer constants are zero, since $\mu$ vanishes at infinity. The inner constant follows from $\int\mu\,dy=m(0)=1$ and $\int_{-1}^1(1-y^2)^{3/2}\,dy=3\pi/8$:

$$\mu(y)=\frac8{3\pi}\,(1-y^2)^{3/2},\qquad|y|\le1. \tag{12}$$

In voltage units the kernel is $\mu(v/V_0)/V_0$, which is the function $M(v)$ of (6). Half height lies at $y^2=1-2^{-2/3}$, so that

**$W_M=$ 1.22 $V_0$.**

### B5. The variance of the recorded line

The transform of a symmetric unit-area line expands as $1-\tfrac12\langle x^2\rangle s^2+\dots$ Here

$$\hat K(s)\,m(as)=1-\left(\frac{\pi^2}{3}+\frac{a^2}{12}\right)s^2+\dots$$

The variance of the recorded line in bias is therefore

$$\sigma_V^2=\frac{2\pi^2}{3}\left(\frac{kT}{e}\right)^2+\frac{V_0^2}{6}. \tag{13}$$

The thermal and modulation variances add. The ratio of width to standard deviation is 2.12 for the thermal line and 2.98 for the modulation kernel. Because the ratio depends on the shape, (13) does not imply that the squared widths add.

## Values for the model junction

At 8 K the thermal voltage is $kT/e=$ 0.689 mV. The model's peak is centred at 360 mV, and its thermal width is **$W_T=$ 3.75 mV**. Neither $\hbar\Omega$ nor $g$ enters the width. The modulation width equals the thermal width at $V_0=$ 3.08 mV.

The mirror term contributes $-(ge/kT)\,K\big((eV+\hbar\Omega)/kT\big)$ to $d^2I/dV^2$. Since $K$ decreases for positive argument, the magnitude of this term at $V\ge0$, relative to the peak height, is at most $K(\hbar\Omega/kT)/K(0)$. For the model $\hbar\Omega/kT=$ 522, and the base-10 logarithm of this bound is −223. The mirror term is therefore negligible across the peak.

By Wintner's theorem the recorded line $S$ is symmetric and single-peaked. Its width $W$ is $2kT/e$ times the positive root of $S(x)=S(0)/2$. The table gives the solutions obtained from (7), and the Fourier integral (11) falls to half height at the same points.

| $V_0$ (mV) | $W_M$ (mV) | $W$ (mV) | $\sqrt{W_T^2+W_M^2}$ (mV) | $S(0)/K(0)$ |
|---|---|---|---|---|
| 1 | 1.22 | 3.90 | 3.94 | 0.967 |
| 3 | 3.65 | 4.97 | 5.23 | 0.777 |
| 10 | 12.2 | 12.4 | 12.7 | 0.335 |

In each row the recorded width exceeds both separate widths and is smaller than their quadrature sum. The last column is the factor by which the peak signal falls below $V_0^2/4$ times the peak value of $d^2I_+/dV^2$.

## What each route assumes

**Both routes** rest on P1–P4, so their agreement checks the mathematics that follows from these premises.

- P1 supplies the product of occupation factors in (1).
- P2 takes the matrix element and the densities of states outside the integral. It also makes the elastic current linear in the bias.
- P3 provides a single threshold with a constant weight $g$. If the threshold energies are distributed, the currents of the channels add, and the line is further convolved with that distribution.
- P4 allows the static characteristic to be evaluated at the instantaneous bias. The frequency $\omega$ then drops out of the result.

**Route A** uses the equality of the two temperatures in the identity of step A1, where both Fermi functions must have the same energy scale. Its modulation step requires a continuous second derivative of $I(V)$ over the swept range and makes no use of Fermi statistics. Equation (6) and the width $W_M$ therefore hold for any such characteristic that obeys P4, including one that violates P2 or P3.

**Route B** requires the rate to factorise into one correlation function for each electrode, with a common strip of convergence for the contour. P1 and P2 provide both. Its modulation step requires the current to be a superposition of exponentials in the bias, as in (8), and it selects the kernel by its decay at infinity.

The factorisation in route B does not require equal temperatures. For electrodes at $T_1$ and $T_2$, with $T$ kept as a reference scale, each factor $\pi s/\sinh\pi s$ in (9) is evaluated at $sT_1/T$ or $sT_2/T$ respectively. The thermal variance becomes $\pi^2k^2(T_1^2+T_2^2)/3e^2$. As $T_2\to0$ the second factor tends to 1, and the line reduces to the derivative of a single Fermi edge. Its width is $4\ln(1+\sqrt2)\,kT_1/e=$ 3.53 $kT_1/e$. The larger coefficient 5.44 results from the convolution of two Fermi edges at the same temperature.